# Why Stress Raises Short-Channel Drive Current Less Than Long-Channel Mobility: a numerical check

```python
"""Stress sensitivity of a short silicon n-channel transistor.

Result under test, for a small stress-induced mobility change at fixed ell:
  dln(I)/dln(mu) = [1 - B*(1-alpha)] / (1 + C*v*R_eff)       (saturation)
B = mfp/(mfp + 2*ell), v = B*vT, R_eff = Rs + dibl*(Rs + Rd).
mu: long-channel mobility; vT: thermal injection velocity; mfp: mean free
path for backscattering; ell: critical length at the source barrier;
alpha = dln(vT)/dln(mu); C: gate capacitance per area; Rs, Rd: source and
drain resistance times width; dibl: threshold lowering per drain volt.
At small drain bias the corresponding result is
  Rch/(Rch+Rs+Rd) * [1 - mfp/(mfp+L)*(1-alpha)].
Currents are per unit width. SI units are used unless a name says otherwise.
"""
import numpy as np
from scipy.constants import k, e, hbar, m_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Rough typical inputs for a short silicon n-channel device
temperature = 300.0
phi = k * temperature / e
mass = 0.19 * m_e
mobility = 250e-4
gate_length = 25e-9
source_field = 50e5
capacitance = 2.3e-2
supply, threshold, dibl = 0.9, 0.3, 0.1
r_source = r_drain = 80e-6
stress_gpa = 0.5
mu_ratio, mass_ratio = 1.15, 0.96
r_eff = r_source + dibl * (r_source + r_drain)
overdrive = supply - threshold + dibl * supply


def thermal_velocity(m, temp=temperature):
    return np.sqrt(2 * k * temp / (np.pi * m))


def mean_free_path(m, mu, temp=temperature):
    return 2 * k * temp / e * mu / thermal_velocity(m, temp)


def critical_length(temp=temperature):
    thermal_voltage = k * temp / e
    drop = source_field * gate_length / thermal_voltage
    return thermal_voltage / source_field * (1 - np.exp(-drop))


def fermi_half(eta):
    upper = max(eta, 0) + 45
    value = quad(lambda y: 2 * y**2 / (1 + np.exp(y**2 - eta)),
                 0, np.sqrt(upper))[0]
    return 2 / np.sqrt(np.pi) * value


# Injection velocity from a sum over a two-dimensional velocity half-plane
step = 0.01
vx = (np.arange(1000) + 0.5) * step
vy = (np.arange(1000) + 0.5) * step
kinetic = (vx[:, None]**2 + vy[None, :]**2) / 2
for eta in (-12.0, 2.0):
    occupation = 1 / (1 + np.exp(kinetic - eta))
    direct = np.sum(vx[:, None] * occupation) / np.sum(occupation)
    formula = np.sqrt(2 / np.pi) * fermi_half(eta) / np.log1p(np.exp(eta))
    assert abs(direct / formula - 1) < 2e-4


def stream_transmission(mfp_nm, length_nm, potential_slope):
    """Integrate the backward stream for unit net flux; slope is -du/dx."""
    solution = solve_ivp(
        lambda x, back: potential_slope(x) * back - 1 / mfp_nm,
        (length_nm, 0), [0.0], rtol=1e-10, atol=1e-12)
    assert solution.success
    return 1 / (1 + solution.y[0, -1])


# A curved barrier u = -(x/p)^2 tests the critical-length integral
p_nm = 6.0
curved_ell = quad(lambda x: np.exp(-(x / p_nm)**2), 0, 40)[0]
curved_t = stream_transmission(11.0, 40.0, lambda x: 2 * x / p_nm**2)
assert abs(curved_t - 11.0 / (11.0 + curved_ell)) < 1e-7


def numerical_velocity(m, mu):
    slope_nm = source_field / phi * 1e-9
    t = stream_transmission(mean_free_path(m, mu) * 1e9,
                            gate_length * 1e9, lambda x: slope_nm)
    return thermal_velocity(m) * t / (2 - t)


def saturation_current(m, mu, resistance_scale=1.0):
    """Solve the device and its external resistances together."""
    velocity = numerical_velocity(m, mu)
    rs, rd = resistance_scale * r_source, resistance_scale * r_drain

    def mismatch(current):
        inner_drain = supply - current * (rs + rd)
        inner_gate = supply - current * rs
        charge = capacitance * (inner_gate - threshold + dibl * inner_drain)
        return current - velocity * charge
    return brentq(mismatch, 0, 1e4, xtol=1e-10)


def linear_current(m, mu, length):
    """Solve the two contact fluxes and series resistance at tiny bias."""
    bias = 1e-5
    t = stream_transmission(mean_free_path(m, mu) * 1e9,
                            length * 1e9, lambda x: 0.0)
    density = capacitance * (supply - threshold) / e

    def current(inner_bias):
        ratio = np.exp(-inner_bias / phi)
        source_flux = density * thermal_velocity(m) / (2 - t + t * ratio)
        return -e * t * source_flux * np.expm1(-inner_bias / phi)
    inner = brentq(lambda v: v + current(v) * (r_source + r_drain) - bias,
                   0, bias, xtol=1e-17)
    return current(inner)


def numerical_sensitivity(function, m_ratio, u_ratio):
    s = 0.02
    plus = function(mass * m_ratio**s, mobility * u_ratio**s)
    minus = function(mass * m_ratio**(-s), mobility * u_ratio**(-s))
    return np.log(plus / minus) / (2 * s * np.log(u_ratio))


def series_factor(velocity):
    return 1 / (1 + capacitance * velocity * r_eff)


vt = thermal_velocity(mass)
mfp = mean_free_path(mass, mobility)
ell = critical_length()
ballisticity = mfp / (mfp + 2 * ell)
velocity = ballisticity * vt
alpha = -0.5 * np.log(mass_ratio) / np.log(mu_ratio)
velocity_sensitivity = 1 - ballisticity * (1 - alpha)
total_sensitivity = velocity_sensitivity * series_factor(velocity)

# Stress directions: example, fixed scattering time, fixed mean free path
for m_ratio in (mass_ratio, 1 / mu_ratio, 1 / mu_ratio**2):
    a = -0.5 * np.log(m_ratio) / np.log(mu_ratio)
    expected = 1 - ballisticity * (1 - a)
    for scale in (0.0, 1.0):
        factor = series_factor(velocity) if scale else 1.0
        found = numerical_sensitivity(
            lambda m, u: saturation_current(m, u, scale), m_ratio, mu_ratio)
        assert abs(found - expected * factor) < 2e-4


def linear_parts(length):
    b = mfp / (mfp + length)
    channel_r = length / (capacitance * (supply - threshold)
                          * mobility * (1 - b))
    share = channel_r / (channel_r + r_source + r_drain)
    return channel_r, share * (1 - b * (1 - alpha))


linear_lengths = (1000e-9, 100e-9, 25e-9)
for length in linear_lengths:
    found = numerical_sensitivity(
        lambda m, u: linear_current(m, u, length), mass_ratio, mu_ratio)
    assert abs(found - linear_parts(length)[1]) < 5e-4


def particle_run(tau, length, acceleration, number, seed):
    """Particles enter at x=0; collisions redraw a Maxwellian velocity.

    Units have kT = mass = 1. Returns transmission and v(0)/vT, where v(0)
    is net flux divided by the density counted at the entrance.
    """
    rng = np.random.default_rng(seed)
    x = np.zeros(number)
    v = np.sqrt(2 * rng.exponential(size=number))
    returned, inverse_speed = 0, 0.0
    while x.size:
        t = rng.exponential(tau, x.size)
        square = v**2 - 2 * acceleration * x
        speed = np.sqrt(np.maximum(square, 0))
        with np.errstate(divide="ignore", invalid="ignore"):
            hit_time = 2 * x / (speed - v)
        back = (v < 0) & (square > 0) & (hit_time < t)
        returned += np.count_nonzero(back)
        inverse_speed += np.sum(1 / speed[back])
        x = x + v * t + acceleration * t**2 / 2
        x = x[(~back) & (x < length)]
        v = rng.normal(size=x.size)
    transmission = 1 - returned / number
    density_vt = 1 + np.sqrt(2 / np.pi) * inverse_speed / number
    return transmission, transmission / density_vt


# Field-free slab: half-Maxwellian streams are accurate to several percent
unit_mfp = 2 / np.sqrt(2 / np.pi)
slab_mc = particle_run(1.0, gate_length / mfp * unit_mfp, 0.0, 300000, 1)[0]
slab_formula = mfp / (mfp + gate_length)
assert abs(slab_mc / slab_formula - 1) < 0.08

# Many collisions: remaining difference is of the order of mfp/ell = 0.2
weak_b = particle_run(0.2 / unit_mfp, 5.0, 1.0, 200000, 2)[1]
weak_ell = 1 - np.exp(-5.0)
assert abs(weak_b / (0.2 / (0.2 + 2 * weak_ell)) - 1) < 0.15

# Actual device field: measure ballisticity and its slope, not their formula
field_length = phi / source_field
tau_device = mfp / field_length / unit_mfp
device_span = gate_length / field_length
kinetic_b = particle_run(tau_device, device_span, 1.0, 1000000, 3)[1]
kinetic_up = particle_run(1.25 * tau_device, device_span, 1.0, 1000000, 4)[1]
kinetic_dn = particle_run(tau_device / 1.25, device_span, 1.0, 1000000, 5)[1]
kinetic_slope = np.log(kinetic_up / kinetic_dn) / (2 * np.log(1.25))
# The closure is approximate; at least half of the predicted reduction
# must survive in the particle simulation, and the slope must not collapse.
assert 1 - kinetic_b - 0.05 < kinetic_slope < 1 - 0.5 * kinetic_b
kinetic_total = ((alpha + (1 - alpha) * kinetic_slope)
                 * series_factor(kinetic_b * vt))

# Finite stress, solved without the small-change formula
new_mass, new_mobility = mass * mass_ratio, mobility * mu_ratio
current = saturation_current(mass, mobility)
new_current = saturation_current(new_mass, new_mobility)
velocity_gain = (numerical_velocity(new_mass, new_mobility)
                 / numerical_velocity(mass, mobility) - 1)
current_gain = new_current / current - 1
assert 0 < current_gain < velocity_gain < mu_ratio - 1

# Rough estimate of degeneracy at the example's charge: both directions
# equally filled, density-of-states mass changing with the transport mass
density = current / (e * velocity)


def degenerate_velocity(m, mu, scale_ell):
    states = 2 * m * k * temperature / (np.pi * hbar**2)
    f0 = density / states
    eta = np.log(np.expm1(f0))
    einstein = f0 * (1 + np.exp(-eta))
    inject = thermal_velocity(m) * fermi_half(eta) / f0
    path = 2 * mu * phi * einstein / inject
    length = ell * (einstein if scale_ell else 1)
    return inject * path / (path + 2 * length), inject, f0


degenerate_total = []
for scale_ell in (False, True):
    old = degenerate_velocity(mass, mobility, scale_ell)[0]
    slope = numerical_sensitivity(
        lambda m, u: degenerate_velocity(m, u, scale_ell)[0],
        mass_ratio, mu_ratio)
    degenerate_total.append(slope * series_factor(old))
_, degenerate_injection, filling = degenerate_velocity(mass, mobility, False)

# Warm operation with a rough T^(-1.5) mobility law
hot = 370.0
hot_mfp = mean_free_path(mass, mobility * (hot / temperature)**-1.5, hot)
hot_b = hot_mfp / (hot_mfp + 2 * critical_length(hot))
hot_total = ((1 - hot_b * (1 - alpha))
             * series_factor(hot_b * thermal_velocity(mass, hot)))

# Repopulation: heavier-valley share falls from 15 to 10 percent
heavy_mass = 2 / (1 / 0.19 + 1 / 0.916)
deficit = 1 - np.sqrt(0.19 / heavy_mass)
extra = np.log((1 - 0.10 * deficit) / (1 - 0.15 * deficit))
valley_alpha = alpha + extra / np.log(mu_ratio)
valley_total = ((1 - ballisticity * (1 - valley_alpha))
                * series_factor(velocity))

threshold_shift = 0.010
threshold_effect = threshold_shift / overdrive
resistance_effect = saturation_current(mass, mobility, 0.95) / current - 1

print(f"Temperature: {temperature:.0f} K; thermal voltage: {phi*1e3:.2f} mV")
print(f"Transport mass: {mass/m_e:.2f} electron masses")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Channel length: {gate_length*1e9:.0f} nm")
print(f"Near-source field: {source_field*1e-5:.0f} kV/cm")
print(f"Gate capacitance: {capacitance*100:.2f} uF/cm2")
print(f"Supply: {supply:.2f} V; zero-drain threshold: {threshold:.2f} V")
print(f"Drain-induced threshold lowering: {dibl:.2f} V/V")
print(f"Saturation overdrive before resistance: {overdrive:.3f} V")
print(f"Resistance per side: {r_source*1e6:.0f} ohm um")
print(f"Effective feedback resistance: {r_eff*1e6:.0f} ohm um")
print(f"Stress: {stress_gpa:.2f} GPa; mass ratio: {mass_ratio:.2f}")
print(f"Injection velocity vT: {vt*100:.3e} cm/s")
print(f"Mean free path: {mfp*1e9:.2f} nm")
print(f"Critical length: {ell*1e9:.2f} nm")
print(f"Transmission in saturation: {mfp/(mfp+ell):.3f}")
print(f"Ballisticity B: {ballisticity:.3f}")
print(f"Source velocity: {velocity*100:.3e} cm/s")
print(f"Alpha: {alpha:.3f}")
print(f"Velocity sensitivity: {velocity_sensitivity:.3f}")
print(f"C*v*R_eff: {capacitance*velocity*r_eff:.3f}")
print(f"Series factor: {series_factor(velocity):.3f}")
print(f"Total saturation sensitivity: {total_sensitivity:.3f}")
print(f"Velocity sensitivity, alpha=0: {1-ballisticity:.3f}")
print(f"Velocity sensitivity, alpha=0.5: {1-0.5*ballisticity:.3f}")
print(f"Unstressed current: {current*1e-3:.3f} mA/um")
print(f"Stressed current: {new_current*1e-3:.3f} mA/um")
print(f"Mobility gain: {(mu_ratio-1)*100:.2f} %")
print(f"Velocity gain: {velocity_gain*100:.2f} %")
print(f"Drive-current gain: {current_gain*100:.2f} %")
print(f"Mobility gain per stress: {(mu_ratio-1)/stress_gpa:.3f} 1/GPa")
print(f"Current gain per stress: {current_gain/stress_gpa:.3f} 1/GPa")
for length in linear_lengths:
    channel_r, sensitivity = linear_parts(length)
    print(f"Low bias, L={length*1e9:.0f} nm: Rch={channel_r*1e6:.1f} "
          f"ohm um, sensitivity={sensitivity:.3f}")
print(f"Slab transmission, particles/formula: "
      f"{slab_mc:.3f}/{slab_formula:.3f}")
print(f"Particle ballisticity at device field: {kinetic_b:.3f}")
print(f"Particle slope dln(B)/dln(mfp): {kinetic_slope:.3f}")
print(f"Total sensitivity with particle result: {kinetic_total:.3f}")
print(f"Source electron density: {density*1e-4:.2e} 1/cm2")
print(f"Density / thermal state density: {filling:.2f}")
print(f"Degenerate/nondegenerate injection: {degenerate_injection/vt:.3f}")
print(f"Degenerate total, fixed critical length: {degenerate_total[0]:.3f}")
print(f"Degenerate total, scaled critical length: {degenerate_total[1]:.3f}")
print(f"Total sensitivity at {hot:.0f} K: {hot_total:.3f}")
print(f"Alpha with 15 to 10 % valley shift: {valley_alpha:.3f}")
print(f"Total sensitivity with valley shift: {valley_total:.3f}")
print(f"Current change, {threshold_shift*1e3:.0f} mV threshold shift: "
      f"{threshold_effect*100:.2f} %")
print(f"Current gain if resistances fall 5 %: {resistance_effect*100:.2f} %")
print("PASS")
```

Output:

```
Temperature: 300 K; thermal voltage: 25.85 mV
Transport mass: 0.19 electron masses
Mobility: 250 cm2/Vs
Channel length: 25 nm
Near-source field: 50 kV/cm
Gate capacitance: 2.30 uF/cm2
Supply: 0.90 V; zero-drain threshold: 0.30 V
Drain-induced threshold lowering: 0.10 V/V
Saturation overdrive before resistance: 0.690 V
Resistance per side: 80 ohm um
Effective feedback resistance: 96 ohm um
Stress: 0.50 GPa; mass ratio: 0.96
Injection velocity vT: 1.234e+07 cm/s
Mean free path: 10.47 nm
Critical length: 5.13 nm
Transmission in saturation: 0.671
Ballisticity B: 0.505
Source velocity: 6.235e+06 cm/s
Alpha: 0.146
Velocity sensitivity: 0.569
C*v*R_eff: 0.138
Series factor: 0.879
Total saturation sensitivity: 0.500
Velocity sensitivity, alpha=0: 0.495
Velocity sensitivity, alpha=0.5: 0.747
Unstressed current: 0.870 mA/um
Stressed current: 0.931 mA/um
Mobility gain: 15.00 %
Velocity gain: 8.08 %
Drive-current gain: 7.03 %
Mobility gain per stress: 0.300 1/GPa
Current gain per stress: 0.141 1/GPa
Low bias, L=1000 nm: Rch=2928.9 ohm um, sensitivity=0.940
Low bias, L=100 nm: Rch=320.2 ohm um, sensitivity=0.613
Low bias, L=25 nm: Rch=102.8 ohm um, sensitivity=0.293
Slab transmission, particles/formula: 0.283/0.295
Particle ballisticity at device field: 0.606
Particle slope dln(B)/dln(mfp): 0.475
Total sensitivity with particle result: 0.473
Source electron density: 8.71e+12 1/cm2
Density / thermal state density: 2.12
Degenerate/nondegenerate injection: 1.327
Degenerate total, fixed critical length: 0.458
Degenerate total, scaled critical length: 0.571
Total sensitivity at 370 K: 0.583
Alpha with 15 to 10 % valley shift: 0.228
Total sensitivity with valley shift: 0.536
Current change, 10 mV threshold shift: 1.45 %
Current gain if resistances fall 5 %: 0.61 %
PASS
```
